# How Multiple Scattering Suppresses Soft Bremsstrahlung in Lead: a program that tests the result

```python
"""Landau-Pomeranchuk-Migdal (LPM) suppression of soft bremsstrahlung in lead.

Result under test: the photon formation length is
    l_f = 2 hbar c E (E-k) / ((m c^2)^2 k),
and multiple scattering changes the spectrum dk/k towards dk/sqrt(k) for
    k << k_LPM = E^2/E_LPM,  E_LPM = alpha (m c^2)^2 X0 / (4 pi hbar c).
Symbols: E electron energy, k photon energy, m electron mass, gamma = E/(m c^2),
X0 radiation length defined by the soft spectrum k dN/(dk dz) = 4/(3 X0),
Q mean square scattering angle per length, K = k_LPM/k,
S = spectrum divided by the unsuppressed spectrum, for Gaussian diffusion of
the direction at fixed Q,
M = 1 + (gamma hbar omega_p / k)^2 the polarization factor of the medium.
Internal units: MeV and cm.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq

mp.mp.dps = 40
alpha = const.alpha
mass = const.m_e * const.c**2 / const.e / 1e6
hbarc = const.hbar * const.c / const.e / 1e6 * 100
compton = hbarc / mass
r_e = alpha * compton
bohr = compton / alpha

# Inputs: lead with rough density, and a round electron energy
Z, molar_mass, density = 82, 207.0, 11.0
E = 1.0e5
gamma = E / mass
n_atoms = density / molar_mass * const.N_A


# ---------- formation length from exact kinematics ----------
def q_min_exact(k):
    """Collinear longitudinal momentum transfer (times c), in MeV."""
    e, m, kk = mp.mpf(E), mp.mpf(mass), mp.mpf(k)
    return float(mp.sqrt(e**2 - m**2) - mp.sqrt((e - kk)**2 - m**2) - kk)


def formation_length(k):
    return 2 * hbarc * E * (E - k) / (mass**2 * k)


for k in (1.0, 1e3, 5e4):
    assert abs(hbarc / q_min_exact(k) / formation_length(k) - 1) < 1e-6
g = mp.mpf(gamma)
for x in (0, 1, 3):
    exact_rate = 1 - mp.sqrt(1 - 1 / g**2) * mp.cos(x / g)
    assert abs(exact_rate * 2 * g**2 / (1 + x**2) - 1) < 1e-6


# ---------- radiation from one sudden kick, w = gamma * angle ----------
def kick_function(w):
    if w < 1e-2:
        return w**2 / 3 - w**4 / 20
    z = np.arcsinh(w / 2)
    return 2 * z / np.tanh(2 * z) - 1


def kick_by_angles(w):
    """Integral over photon directions of the squared amplitude, over 2 pi."""
    t, wt = np.polynomial.legendre.leggauss(300)
    t, wt = (t + 1) / 2, wt / 2
    r = (t / (1 - t))[:, None]
    phi = np.arange(400) * 2 * np.pi / 400
    x, y = r * np.cos(phi), r * np.sin(phi)
    d1 = 1 + (x + w / 2)**2 + y**2
    d2 = 1 + (x - w / 2)**2 + y**2
    amp2 = ((x + w / 2) / d1 - (x - w / 2) / d2)**2 + (y / d1 - y / d2)**2
    radial = amp2.mean(axis=1) * 2 * np.pi * r[:, 0] / (1 - t)**2
    return np.sum(wt * radial) / (2 * np.pi)


for w in (0.1, 1.0, 4.0):
    assert abs(kick_by_angles(w) / kick_function(w) - 1) < 1e-4
assert abs(kick_by_angles(0.05) / (0.05**2 / 3) - 1) < 2e-3


# ---------- radiation length of a screened nucleus ----------
def log_by_quadrature(eps):
    """eps = Compton length / screening length."""
    def integrand(v):
        w = np.exp(v)
        return 3 * w**2 * kick_function(w) / (w**2 + eps**2)**2
    edges = (-20, np.log(eps), 0, 20)
    return sum(quad(integrand, lo, hi, limit=300)[0]
               for lo, hi in zip(edges[:-1], edges[1:]))


screening = 0.5 * (3 * np.pi / 4)**(2 / 3) * bohr / Z**(1 / 3)
log_lead = np.log(screening / compton) + 7 / 12
log_lead_quad = log_by_quadrature(compton / screening)
assert abs(log_by_quadrature(1e-3) - (np.log(1e3) + 7 / 12)) < 1e-4
# finite ratio of lengths: corrections of order eps^2 log(1/eps)
assert abs(log_lead_quad - log_lead) < 0.02
X0 = 1 / (4 * alpha**3 * Z**2 * n_atoms * compton**2 * log_lead)

# ---------- LPM energy and threshold ----------
Q = 2 * np.pi * mass**2 / (alpha * E**2 * X0)
E_LPM = alpha * mass**2 * X0 / (4 * np.pi * hbarc)
k_LPM = E**2 / E_LPM
# scattering strength from the summed kick radiation, then a root search
rate = (n_atoms * 8 * np.pi * Z**2 * alpha**2 * compton**2
        * (2 * alpha / np.pi) * log_lead_quad / 3)
Q_from_rate = rate * 3 * np.pi / (2 * alpha * gamma**2)
k_root = brentq(lambda k: Q_from_rate * hbarc / q_min_exact(k) * gamma**2 - 1,
                1.0, 0.5 * E)
k_recoil = E**2 / (E + E_LPM)
# the tolerance covers the difference between the two logarithms
assert abs(k_root / k_recoil - 1) < 0.01
assert abs(2 * gamma**2 * hbarc / k_LPM / (alpha * X0 / (2 * np.pi)) - 1) < 1e-9


# ---------- suppression from the diffusion of the direction ----------
def S_numeric(K, M=1.0):
    """Finite-difference solution of the averaged radiation problem."""
    a = K / 4
    X = 40 * max(np.sqrt(M), a**0.25)
    N = 8000
    h = X / N
    x = h * np.arange(1, N)
    up = a * (1 / h**2 + 1 / (2 * h * x))
    down = a * (1 / h**2 - 1 / (2 * h * x))
    band = np.zeros((3, N - 1), complex)
    band[0, 1:] = up[:-1]
    band[1] = -a * (2 / h**2 + 1 / x**2) - 1j * (M + x**2)
    band[2, :-1] = down[1:]
    rhs = -x.astype(complex)
    rhs[-1] -= up[-1] * (-1j * X / (M + X**2))
    amp = solve_banded((1, 1), band, rhs)
    return h * np.sum(x**2 * amp.real) / (2 * a / 3)


def S_closed(K):
    lam = np.sqrt(K) * np.exp(1j * np.pi / 4)

    def integrand(t):
        if t < 1e-2:
            kernel = 1 / 3 - t**2 / 15
        else:
            kernel = 1 / t**2 - 4 * np.exp(-2 * t) / (1 - np.exp(-2 * t))**2
        return (3j / lam * np.exp(-1j * t / lam) * kernel).real
    return (quad(integrand, 0, 1, limit=200)[0]
            + quad(integrand, 1, np.inf, limit=400)[0])


def S_medium(k):
    M = 1 + (k_p / k)**2
    return S_closed(k_LPM / k / M**2) / M


def exponent(func, k):
    """Local power of k in dN/dk, which is proportional to S/k."""
    d = 0.05
    return -1 + np.log(func(k * np.exp(d)) / func(k * np.exp(-d))) / (2 * d)


def r_estimate(K):
    return (np.sqrt(1 + 4 * K) - 1) / (2 * K)


# Monte Carlo over Brownian directions against the Gaussian solution
rng = np.random.default_rng(7)
a_mc, tau, steps, paths = 0.25, 1.0, 100, 100000
dt = tau / steps
px, py = np.ones(paths), np.zeros(paths)
action = np.zeros(paths)
for _ in range(steps):
    before = px**2 + py**2
    px = px + np.sqrt(2 * a_mc * dt) * rng.standard_normal(paths)
    py = py + np.sqrt(2 * a_mc * dt) * rng.standard_normal(paths)
    action += dt * (1 + (before + px**2 + py**2) / 2)
mc_value = np.mean(px * np.exp(-1j * action))
lam_mc = 2 * np.sqrt(1j * a_mc)
width = lam_mc / (2 * a_mc) * np.tanh(lam_mc * tau)
gauss_value = np.exp(-1j * tau - width / 2) / np.cosh(lam_mc * tau)**2
# statistical error is about 0.004
assert abs(mc_value - gauss_value) < 0.015

for K in (0.1, 1.0, 10.0, 100.0, 1e4):
    assert abs(S_numeric(K) / S_closed(K) - 1) < 2e-3
assert abs(S_numeric(0.01) - 1) < 5e-3
coefficient = S_numeric(1e4) * 100
assert abs(coefficient / (3 / np.sqrt(2)) - 1) < 0.02
deep_exponent = exponent(lambda k: S_numeric(1 / k), 1e-4)
assert abs(deep_exponent + 0.5) < 0.02
for K, M in ((20.0, 3.0), (500.0, 10.0)):
    assert abs(S_numeric(K, M) / (S_closed(K / M**2) / M) - 1) < 3e-3

# ---------- polarization of the medium ----------
plasma = np.sqrt(4 * np.pi * n_atoms * Z * r_e) * hbarc
k_p = gamma * plasma
k_d = (k_p**4 / k_LPM)**(1 / 3)


def medium_ratio(k):
    return S_medium(k) / S_closed(k_LPM / k)


assert medium_ratio(10 * k_d) > 0.9
assert medium_ratio(k_d) < 0.5
assert medium_ratio(k_d / 10) < 0.05

# ---------- printed numbers ----------
print(f"electron rest energy            {mass:.4f} MeV")
print(f"electron energy E               {E/1e3:.0f} GeV")
print(f"gamma                           {gamma:.4e}")
print(f"lead: Z, molar mass             {Z}, {molar_mass:.0f} g/mol")
print(f"lead: density (rough input)     {density:.0f} g/cm^3")
print(f"lead: atom density              {n_atoms:.3e} cm^-3")
print(f"Thomas-Fermi length/Compton     {screening/compton:.2f}")
print(f"logarithm L, closed form        {log_lead:.3f}")
print(f"logarithm L, quadrature         {log_lead_quad:.3f}")
print(f"radiation length X0             {X0:.3f} cm")
print(f"E_LPM per cm of X0              {E_LPM/X0/1e6:.2f} TeV/cm")
print(f"E_LPM of lead, computed X0      {E_LPM/1e6:.2f} TeV")
X0_rough = 0.56
print(f"rough accepted X0 (input)       {X0_rough:.2f} cm")
print(f"E_LPM of lead, rough X0         {E_LPM/X0*X0_rough/1e6:.1f} TeV")
print(f"scattering constant sqrt(Q X0)E {np.sqrt(Q*X0)*E:.2f} MeV")
print(f"k_LPM = E^2/E_LPM               {k_LPM:.0f} MeV")
print(f"threshold with recoil, formula  {k_recoil:.0f} MeV")
print(f"threshold with recoil, search   {k_root:.0f} MeV")
print(f"soft l_f at k_LPM               {2*gamma**2*hbarc/k_LPM*1e4:.2f} um")
print(f"asymptotes cross at 2k_LPM/9    {2*k_LPM/9:.0f} MeV")
print(f"S at k = k_LPM                  {S_closed(1.0):.3f}")
print(f"S at k = 2k_LPM/9               {S_closed(4.5):.3f}")
print(f"S*sqrt(K) at K=1e4, numerical   {coefficient:.3f}")
print(f"limit 3/sqrt(2)                 {3/np.sqrt(2):.3f}")
print(f"fixed-Q dN/dk exponent, K=1e4   {deep_exponent:.3f}")
print(f"plasma energy of lead           {plasma*1e6:.1f} eV")
print(f"gamma * plasma energy           {k_p:.2f} MeV")
print(f"lower end k_d of sqrt range     {k_d:.2f} MeV")
print(f"Monte Carlo amplitude           {mc_value:.3f}")
print(f"Gaussian amplitude              {gauss_value:.3f}")
print("Columns: k in MeV; l_f in um (no scattering); estimate r;")
print("Gaussian diffusion at fixed Q: S; S with polarization; dN/dk exponent of each")
for k in (5000.0, 1000.0, 300.0, 100.0, 30.0, 10.0, 3.0, 1.0):
    K = k_LPM / k
    S, r = S_closed(K), r_estimate(K)
    assert abs(r * (1 + K * r) - 1) < 1e-9
    assert 1.0 < S / r < 2.2
    slope = exponent(lambda q: S_closed(k_LPM / q), k)
    slope_medium = exponent(S_medium, k)
    print(f"{k:6.0f} {formation_length(k)*1e4:9.2f} {r:7.4f} {S:7.4f} "
          f"{S_medium(k):8.5f} {slope:7.3f} {slope_medium:7.3f}")
print("OK")
```

Running it gives:

```
electron rest energy            0.5110 MeV
electron energy E               100 GeV
gamma                           1.9570e+05
lead: Z, molar mass             82, 207 g/mol
lead: density (rough input)     11 g/cm^3
lead: atom density              3.200e+22 cm^-3
Thomas-Fermi length/Compton     27.93
logarithm L, closed form        3.913
logarithm L, quadrature         3.914
radiation length X0             0.512 cm
E_LPM per cm of X0              7.68 TeV/cm
E_LPM of lead, computed X0      3.94 TeV
rough accepted X0 (input)       0.56 cm
E_LPM of lead, rough X0         4.3 TeV
scattering constant sqrt(Q X0)E 14.99 MeV
k_LPM = E^2/E_LPM               2540 MeV
threshold with recoil, formula  2477 MeV
threshold with recoil, search   2478 MeV
soft l_f at k_LPM               5.95 um
asymptotes cross at 2k_LPM/9    564 MeV
S at k = k_LPM                  0.861
S at k = 2k_LPM/9               0.621
S*sqrt(K) at K=1e4, numerical   2.098
limit 3/sqrt(2)                 2.121
fixed-Q dN/dk exponent, K=1e4   -0.506
plasma energy of lead           60.2 eV
gamma * plasma energy           11.77 MeV
lower end k_d of sqrt range     1.96 MeV
Monte Carlo amplitude           -0.613-0.190j
Gaussian amplitude              -0.615-0.188j
Columns: k in MeV; l_f in um (no scattering); estimate r;
Gaussian diffusion at fixed Q: S; S with polarization; dN/dk exponent of each
  5000      2.87  0.7296  0.9303  0.93031  -0.914  -0.913
  1000     14.96  0.4608  0.7209  0.72086  -0.765  -0.765
   300     50.23  0.2897  0.5104  0.51010  -0.666  -0.665
   100    150.99  0.1797  0.3405  0.33952  -0.602  -0.598
    30    503.65  0.1029  0.2048  0.20124  -0.558  -0.531
    10   1511.24  0.0608  0.1243  0.11325  -0.534  -0.396
     3   5037.81  0.0338  0.0702  0.04172  -0.519   0.177
     1  15113.75  0.0196  0.0412  0.00709  -0.511   0.935
OK
```
